# Donnan Exclusion of Bifluoride and Etching in a Charged Silica Slit: a numerical check

```python
# Bifluoride exclusion in a negatively charged silica slit, and its etch rate.
# Result under test: with uniform potential in the slit, each univalent anion
# is reduced by G_D = sqrt(1+xi^2)-xi, xi = |sigma|/(F h c0).  An open wall of
# the same charge has G_o = (sqrt(1+s^2)-s)^2, s = |sigma|/sqrt(8 eps kT n0).
# A rate first order in wall bifluoride, and independent of wall protons,
# changes by R = G_w/G_o, where G_w is
# the wall factor in the slit; thin slit: R ~ (G_D/G_o) exp(-kappa h s/3).
# Symbols: sigma wall charge, h width, c0 total anions in the bath (n0 as a
# number density), kappa inverse Debye length, y = -e psi/kT.
# Units inside: SI; concentrations in mol/m^3, which equals mM.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson, quad
from scipy.optimize import brentq, minimize

e, NA = const.e, const.N_A
FARADAY = e * NA
T = 298.15
kT = const.k * T
eps_water, eps_silica = 78.4, 3.9
eps = eps_water * const.epsilon_0
nm = 1e-9


def debye(c0):
    return np.sqrt(eps * kT / (2 * e**2 * NA * c0))


def s_param(sigma, c0):
    return sigma / np.sqrt(8 * eps * kT * NA * c0)


def donnan(sigma, h, c0):
    xi = sigma / (FARADAY * h * c0)
    return 1 / (np.sqrt(1 + xi**2) + xi)


def open_factor(sigma, c0):
    s = s_param(sigma, c0)
    return (np.sqrt(1 + s**2) - s)**2


def slit(sigma, h, c0):
    """Poisson-Boltzmann slit: wall y, midplane y, mean anion factor."""
    lam = debye(c0)
    half = h / (2 * lam)
    slope = e * sigma * lam / (eps * kT)      # Gauss law at the wall
    X = np.linspace(0, half, 201)
    guess = np.arcsinh(slope * np.cosh(X) / np.sinh(half))
    dguess = slope * np.sinh(X) / np.sinh(half)
    sol = solve_bvp(lambda x, u: np.vstack((u[1], np.sinh(u[0]))),
                    lambda a, b: np.array([a[1], b[1] - slope]),
                    X, np.vstack((guess, dguess)), tol=1e-8, max_nodes=20000)
    assert sol.success
    fine = np.linspace(0, half, 2001)
    y = sol.sol(fine)[0]
    return y[-1], y[0], simpson(np.exp(-y), x=fine) / half


# Example inputs (magnitude of the negative charge is used throughout)
sigma = 0.5e-2            # C/m^2, equal to 0.5 uC/cm^2
h = 3 * nm
c0 = 10.0                 # mM
HF = 2.0                  # mM, free neutral HF
K_bif = 4.0e-3            # 1/mM, rough, HF + F- = HF2-
K_acid = 0.68             # mM, rough, HF = H+ + F-
selectivity = 4.0         # rough rate-constant ratio HF2-/HF

F_bath = c0 / (1 + K_bif * HF)
HF2_bath = K_bif * HF * F_bath
H_bath = K_acid * HF / F_bath
NH4_bath = c0 - H_bath

lam = debye(c0)
s = s_param(sigma, c0)
xi = sigma / (FARADAY * h * c0)
G_D = donnan(sigma, h, c0)
G_o = open_factor(sigma, c0)
y_s = -np.log(G_o)
y_w, y_m, G_mean = slit(sigma, h, c0)
G_w = np.exp(-y_w)
R = G_w / G_o
R_thin = G_D / G_o * np.exp(-h * s / (3 * lam))

# Test: Donnan factor from direct minimization of the ionic free energy,
# with ammonium fixed by electroneutrality and no potential introduced
fixed = 2 * sigma / (FARADAY * h)
bath = np.array([F_bath, HF2_bath, H_bath])


def free_energy(logs):
    c = bath * np.exp(logs)
    nh4 = fixed + c[0] + c[1] - c[2]
    if nh4 <= 0:
        return 1e3
    return (np.sum(c * (logs - 1)) + nh4 * (np.log(nh4 / NH4_bath) - 1)) / c0


best = minimize(free_energy, [-0.5, -0.4, 0.5], method="Nelder-Mead",
                options=dict(xatol=1e-8, fatol=1e-15, maxiter=8000,
                             maxfev=8000))
ratio_F, ratio_HF2, ratio_H = np.exp(best.x)
assert abs(ratio_F / G_D - 1) < 1e-3
assert abs(ratio_HF2 / G_D - 1) < 1e-3
assert abs(ratio_H * G_D - 1) < 1e-3

# Test: open-wall factor against a very wide numerical slit
for charge in (sigma, 4 * sigma):
    wide = slit(charge, 40 * lam, c0)
    assert abs(np.exp(-wide[0]) / open_factor(charge, c0) - 1) < 1e-5

# Test: contact relation, bounds, and slowing at three widths
for charge in (0.3 * sigma, sigma, 4 * sigma):
    for width in (1 * nm, 3 * nm, 10 * nm):
        yw, ym, mean = slit(charge, width, c0)
        s2 = s_param(charge, c0)**2
        assert abs(np.cosh(yw) / (np.cosh(ym) + 2 * s2) - 1) < 1e-5
        assert np.exp(-yw) < donnan(charge, width, c0) < mean
        assert np.exp(-yw) < open_factor(charge, c0)

# Test: thin-slit wall correction leaves a second-order error
errors = []
for width in (1.0 * nm, 0.5 * nm):
    numerical = slit(sigma, width, c0)[0]
    formula = -np.log(donnan(sigma, width, c0)) + width * s / (3 * lam)
    errors.append(abs(numerical - formula))
order_ratio = errors[0] / errors[1]
assert 3.3 < order_ratio < 4.7

# Test: width at which the bare Donnan estimate stops predicting slowing
h_cross = 2 * lam / np.sqrt(1 + s**2)
root = brentq(lambda w: donnan(sigma, w, c0) - G_o, 0.1 * nm, 100 * nm,
              xtol=1e-16)
assert abs(root / h_cross - 1) < 1e-5

# Charge regulation: explicit acid sites, matched to sigma on the open wall
site_charge = e * 5e18                        # 5 sites per nm^2
proton_ratio = (site_charge / sigma - 1) * np.exp(-y_s)


def regulated(width):
    def mismatch(q):
        yw = slit(q, width, c0)[0]
        return q - site_charge / (1 + proton_ratio * np.exp(yw))
    q = brentq(mismatch, 0.01 * sigma, sigma, xtol=1e-10)
    return q, np.exp(-slit(q, width, c0)[0])


thin = 0.1 * nm                               # mathematical limit only
xi_thin = sigma / (FARADAY * thin * c0)
closed_thin = 1 / np.sqrt(1 + 2 * xi_thin / G_o)
assert abs(regulated(thin)[1] / closed_thin - 1) < 0.01
sigma_reg, G_reg = regulated(h)
G_reg_closed = 1 / np.sqrt(1 + 2 * xi / G_o)

# Neglected effects for the example
ion_size = 0.35 * nm                          # rough diameter
R_steric = np.exp(-slit(sigma, h - ion_size, c0)[0]) / G_o
l_B = e**2 / (4 * np.pi * eps * kT)
contrast = (eps_water - eps_silica) / (eps_water + eps_silica)
z = ion_size / 2
image = 0.0                                   # near-wall first image excluded
for first in (0, 1):
    position = z
    for n in range(1, 41):
        far_wall = (n + first) % 2 == 0
        position = 2 * h - position if far_wall else -position
        if n == 1 and not far_wall:
            continue
        d = abs(position - z)
        image += 0.5 * l_B * contrast**n * np.exp(-d / lam) / d
activity = l_B / (2 * lam) * (np.sqrt(np.cosh(y_w)) - np.sqrt(np.cosh(y_s)))

depth, diffusivity = 50 * nm, 1e-9            # recess depth; rough m^2/s
etch_speed = 0.1 * nm / 60                    # assumed upper rate
flux = 3 * etch_speed * 2200 / 0.06008        # three HF2- per SiO2
drop = flux * depth**2 / (h * diffusivity)
drop_integral = quad(lambda x: 2 * flux * (depth - x) / (h * diffusivity),
                     0, depth)[0]
assert abs(drop / drop_integral - 1) < 1e-8


def mixed(c):
    """Bifluoride-path ratio, open-wall bifluoride share, total ratio."""
    hf2 = K_bif * HF * c / (1 + K_bif * HF)
    go = open_factor(sigma, c)
    gw = np.exp(-slit(sigma, h, c)[0])
    v_open = HF + selectivity * hf2 * go
    v_slit = HF + selectivity * hf2 * gw
    return gw / go, selectivity * hf2 * go / v_open, v_slit / v_open


needed = 9 * HF / (HF2_bath * G_o)

print(f"temperature {T} K; water permittivity {eps_water}")
print(f"slit width {h/nm:.1f} nm; charge {-sigma*100:.2f} uC/cm2")
print(f"total anions {c0:.1f} mM; free HF {HF:.1f} mM")
print(f"rough K(HF2-) {K_bif*1e3:.1f} L/mol; Ka {K_acid:.2f} mM")
print(f"bath F- {F_bath:.3f} mM; HF2- {HF2_bath:.4f} mM")
print(f"bath H+ {H_bath:.4f} mM; ideal pH {-np.log10(H_bath/1e3):.2f}")
print(f"Debye length {lam/nm:.3f} nm; kappa*h {h/lam:.4f}")
print(f"xi {xi:.4f}; s {s:.4f}")
print(f"Donnan factor G_D {G_D:.4f}")
print(f"Donnan potential {np.log(G_D)*kT/e*1e3:.2f} mV")
print(f"slit HF2- by Donnan {G_D*HF2_bath:.4f} mM")
print(f"open-wall factor G_o {G_o:.4f}")
print(f"open-wall potential {-y_s*kT/e*1e3:.2f} mV")
print(f"PB slit: wall factor {G_w:.4f}; mean factor {G_mean:.4f}")
print(f"PB slit: wall {-y_w*kT/e*1e3:.2f} mV; mid {-y_m*kT/e*1e3:.2f} mV")
print(f"bare Donnan rate ratio G_D/G_o {G_D/G_o:.4f}")
print(f"thin-slit exponent kappa*h*s/3 {h*s/(3*lam):.4f}")
print(f"thin-slit rate ratio {R_thin:.4f}")
print(f"PB bifluoride-path rate ratio R {R:.4f}")
print(f"bare Donnan crossover width {h_cross/nm:.3f} nm")
print(f"minimized F-, HF2- factors {ratio_F:.4f}, {ratio_HF2:.4f}")
print(f"thin-slit error ratio on halving width {order_ratio:.3f}")
print("width nm | G_D | G_D/G_o | thin formula | PB R")
for w in (1, 2, 3, 5, 10, 20):
    g = donnan(sigma, w * nm, c0)
    approx = g / G_o * np.exp(-w * nm * s / (3 * lam))
    full = np.exp(-slit(sigma, w * nm, c0)[0]) / G_o
    print(f"{w:3d} | {g:.4f} | {g/G_o:.4f} | {approx:.4f} | {full:.4f}")
print(f"regulated slit charge {-sigma_reg*100:.3f} uC/cm2")
print(f"regulated PB R {G_reg/G_o:.4f}; closed {G_reg_closed/G_o:.4f}")
print(f"ion diameter {ion_size/nm:.2f} nm; R with ion size {R_steric:.4f}")
print(f"extra image energy of far wall, bath screening {image:.4f} kT")
print(f"activity shift, slit wall vs open wall {activity:.4f} kT")
print(f"recess depth {depth/nm:.0f} nm; etch {etch_speed*60/nm:.2f} nm/min")
print(f"HF2- drop without re-formation / slit HF2- {drop/(G_D*HF2_bath):.5f}")
print(f"rough HF2-/HF rate-constant ratio {selectivity:.1f}")
print(f"ratio needed for 90% bifluoride share {needed:.0f}")
print("anions mM at fixed charge | PB R | bifluoride share | total rate ratio")
for c in (10, 30, 100, 300, 1000):
    r, share, total = mixed(float(c))
    print(f"{c:4d} | {r:.4f} | {share:.4f} | {total:.4f}")
print("verified")
```

Output:

```
temperature 298.15 K; water permittivity 78.4
slit width 3.0 nm; charge -0.50 uC/cm2
total anions 10.0 mM; free HF 2.0 mM
rough K(HF2-) 4.0 L/mol; Ka 0.68 mM
bath F- 9.921 mM; HF2- 0.0794 mM
bath H+ 0.1371 mM; ideal pH 3.86
Debye length 3.040 nm; kappa*h 0.9868
xi 1.7274; s 0.4261
Donnan factor G_D 0.2686
Donnan potential -33.78 mV
slit HF2- by Donnan 0.0213 mM
open-wall factor G_o 0.4367
open-wall potential -21.28 mV
PB slit: wall factor 0.2349; mean factor 0.2695
PB slit: wall -37.22 mV; mid -32.03 mV
bare Donnan rate ratio G_D/G_o 0.6149
thin-slit exponent kappa*h*s/3 0.1402
thin-slit rate ratio 0.5345
PB bifluoride-path rate ratio R 0.5377
bare Donnan crossover width 5.594 nm
minimized F-, HF2- factors 0.2686, 0.2686
thin-slit error ratio on halving width 3.994
width nm | G_D | G_D/G_o | thin formula | PB R
  1 | 0.0956 | 0.2189 | 0.2089 | 0.2090
  2 | 0.1863 | 0.4265 | 0.3885 | 0.3895
  3 | 0.2686 | 0.6149 | 0.5345 | 0.5377
  5 | 0.4038 | 0.9245 | 0.7319 | 0.7449
 10 | 0.6081 | 1.3923 | 0.8726 | 0.9476
 20 | 0.7739 | 1.7720 | 0.6960 | 0.9980
regulated slit charge -0.363 uC/cm2
regulated PB R 0.7254; closed 0.7671
ion diameter 0.35 nm; R with ion size 0.4895
extra image energy of far wall, bath screening 0.0294 kT
activity shift, slit wall vs open wall 0.0389 kT
recess depth 50 nm; etch 0.10 nm/min
HF2- drop without re-formation / slit HF2- 0.00716
rough HF2-/HF rate-constant ratio 4.0
ratio needed for 90% bifluoride share 519
anions mM at fixed charge | PB R | bifluoride share | total rate ratio
  10 | 0.5377 | 0.0648 | 0.9700
  30 | 0.8248 | 0.2263 | 0.9603
 100 | 0.9760 | 0.5482 | 0.9868
 300 | 0.9986 | 0.8030 | 0.9989
1000 | 1.0000 | 0.9358 | 1.0000
verified
```
